# Thermal runaway field of a leaky dielectric film: a program that tests the result

```python
# Thermal runaway of a leaky dielectric film at fixed voltage.
# Result under test: with conductivity sigma0*exp(a*theta) and heat removal
# h*theta per area, steady states end at the field
#     E_c = sqrt(h / (e * a * sigma0 * d)),  where theta = 1/a.
# theta: temperature rise (K); a: exponential coefficient (1/K);
# sigma0: conductivity at theta = 0 (S/cm); d: film thickness (cm);
# h: heat removal coefficient (W/cm^2/K); E: field (V/cm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# Rough typical values for a leaky TiO2 film on a silicon die in moving air
thickness = 100e-7
T0 = 400.0
activation = 0.5            # eV
sigma0 = 1e-7
h = 0.01
E_ref = 0.3e6               # field at which sigma0 is specified
eps_optical = 6.0
kappa_film = 0.03           # W/cm/K
kappa_si = 1.0              # W/cm/K
t_si = 0.05                 # cm
heat_si = 1.7               # J/cm^3/K
series_res = 1.0            # ohm cm^2
E_breakdown = 1.0e6

kB = const.k / const.e      # eV/K
a = activation / (kB * T0**2)
E_c = np.sqrt(h / (np.e * a * sigma0 * thickness))
theta_c = 1 / a


def sigma_exp(E, theta):
    return sigma0 * np.exp(a * theta)


def sigma_arr(E, theta):
    return sigma0 * np.exp(activation / kB * (1 / T0 - 1 / (T0 + theta)))


def pf_lowering(E):
    """Poole-Frenkel barrier lowering in eV, E in V/cm."""
    return np.sqrt(const.e * E * 100
                   / (np.pi * const.epsilon_0 * eps_optical))


def make_sigma_pf(reference_field):
    def sigma_pf(E, theta):
        shift = pf_lowering(E) - pf_lowering(reference_field)
        slope = (activation - shift) / (kB * T0**2)
        return sigma0 * np.exp(shift / (kB * T0) + slope * theta)
    return sigma_pf


def net_heat(sigma, E, theta):
    return sigma(E, theta) * E**2 * thickness - h * theta


def find_fold(sigma):
    """Field at which the smallest net heating over theta reaches zero."""
    def least(E):
        return minimize_scalar(lambda th: net_heat(sigma, E, th) / h,
                               bounds=(0, 300), method="bounded",
                               options={"xatol": 1e-8})
    E = brentq(lambda field: least(field).fun, 0.02e6, 0.5e6,
               xtol=1e-4, rtol=1e-12)
    return E, least(E).x


# The fold from the energy balance alone
E_num, theta_num = find_fold(sigma_exp)
assert abs(E_num / E_c - 1) < 1e-7
assert abs(theta_num / theta_c - 1) < 1e-5

# The critical rise does not depend on cooling, thickness or conductivity:
# the maximum of the steady-state field over theta, for other parameters
for h_t, d_t, s_t, a_t in [(0.3, 2e-6, 1e-9, 0.02), (2.0, 1e-4, 1e-5, 0.08)]:
    best = minimize_scalar(
        lambda th: -np.sqrt(h_t * th / (d_t * s_t * np.exp(a_t * th))),
        bounds=(1e-6, 300), method="bounded", options={"xatol": 1e-8})
    assert abs(best.x * a_t - 1) < 1e-5
    assert abs(-best.fun / np.sqrt(h_t / (np.e * a_t * s_t * d_t)) - 1) < 1e-8

# Steady states below the fold, by root finding, against the Lambert form
ratios = [0.5, 0.8, 0.95]
states = []
for r in ratios:
    def balance(th, field=r * E_c):
        return net_heat(sigma_exp, field, th)
    low = brentq(balance, 0, theta_c, xtol=1e-11)
    high = brentq(balance, theta_c, 20 * theta_c, xtol=1e-11)
    lam = r**2 / np.e
    assert abs(low * a + lambertw(-lam, 0).real) < 1e-8
    assert abs(high * a + lambertw(-lam, -1).real) < 1e-8
    states.append((low, high))

# Time evolution: settling, runaway, and the upper state as the divide
heat_cap = heat_si * t_si
tau = heat_cap / h
theta_stop = 200.0


def evolve(E, start, duration):
    def hot(t, y):
        return y[0] - theta_stop
    hot.terminal = True
    return solve_ivp(lambda t, y: [net_heat(sigma_exp, E, y[0]) / heat_cap],
                     (0, duration), [start], events=hot,
                     rtol=1e-9, atol=1e-9)


settled = evolve(0.95 * E_c, 0.0, 100 * tau)
assert settled.status == 0
assert abs(settled.y[0, -1] - states[2][0]) < 1e-4
upper = states[1][1]
cooled = evolve(0.8 * E_c, 0.99 * upper, 100 * tau)
assert cooled.status == 0 and abs(cooled.y[0, -1] - states[1][0]) < 1e-4
assert evolve(0.8 * E_c, 1.01 * upper, 100 * tau).status == 1
assert evolve(1.01 * E_c, 0.0, 200 * tau).status == 1

# Linear growth rate (h/C)(a*theta - 1) near both steady states at 0.8 E_c
for state in states[1]:
    start_dev = 1e-3
    run = evolve(0.8 * E_c, state + start_dev, 0.5 * tau)
    rate = np.log((run.y[0, -1] - state) / start_dev) / (0.5 * tau)
    assert abs(rate * tau / (a * state - 1) - 1) < 1e-3


def heating_time(sigma, E):
    return quad(lambda th: heat_cap / net_heat(sigma, E, th),
                0, theta_stop, epsabs=1e-10, epsrel=1e-10, limit=200)[0]


E_over = 1.2 * E_c
time_exp = heating_time(sigma_exp, E_over)
time_arr = heating_time(sigma_arr, E_over)
run = evolve(E_over, 0.0, 100 * tau)
assert run.status == 1 and abs(run.t_events[0][0] / time_exp - 1) < 1e-5

# Fixed current: one steady state, stable, even far above the critical current
J_cold = sigma0 * E_c
J_c = sigma_exp(E_c, theta_num) * E_c
assert abs(J_c / J_cold / np.e - 1) < 1e-5
power_c = J_c * E_c * thickness
assert abs(power_c / (h / a) - 1) < 1e-5
grid = np.linspace(0, 9000, 90001)
for factor in (0.5, 1, 3, 10):
    net = (factor * J_c)**2 * thickness / sigma0 * np.exp(-a * grid) - h * grid
    changes = np.flatnonzero(np.diff(np.sign(net)))
    assert net[0] > 0 and net[-1] < 0 and len(changes) == 1

# Arrhenius law without expansion
E_arr, theta_arr = find_fold(sigma_arr)
T_formula = activation / (2 * kB) * (1 - np.sqrt(1 - 4 * kB * T0 / activation))
assert abs(T0 + theta_arr - T_formula) < 1e-3
assert theta_arr > theta_c

# Poole-Frenkel field dependence, for two meanings of sigma0
E_pf, theta_pf = find_fold(make_sigma_pf(E_ref))
E_pf0, theta_pf0 = find_fold(make_sigma_pf(0.0))
slope_pf = (activation - pf_lowering(E_pf) + pf_lowering(E_ref)) / (kB * T0**2)
assert abs(theta_pf * slope_pf - 1) < 1e-5


# Series resistance: local maximum of the steady-state source voltage over theta.
# Just above it the film jumps to a much hotter steady state, because the
# source voltage rises again at large theta
def film_res(theta):
    return thickness / sigma0 * np.exp(-a * theta)


def source_voltage(theta):
    R = film_res(theta)
    return (R + series_res) * np.sqrt(h * theta / R)


best = minimize_scalar(lambda th: -source_voltage(th),
                       bounds=(0.1 * theta_c, 2 * theta_c),
                       method="bounded", options={"xatol": 1e-8})
theta_ser, V_ser = best.x, -best.fun
R_ser = film_res(theta_ser)
assert abs(a * theta_ser * (R_ser - series_res) / (R_ser + series_res) - 1) < 1e-5
V_c = E_c * thickness

# Temperature drops, lateral spreading, contact supply and tunnelling
drop_film = power_c * thickness / (2 * kappa_film)
drop_si = power_c * t_si / kappa_si
spread = np.sqrt(kappa_si * t_si / h)
richardson = (4 * np.pi * const.m_e * const.k**2 * const.e / const.h**3) * 1e-4
T_hot = T0 + theta_c
barrier = kB * T_hot * np.log(richardson * T_hot**2 / J_c)
fn_exponent = (4 * np.sqrt(2 * const.m_e) * (barrier * const.e)**1.5
               / (3 * const.hbar * const.e * E_c * 100))

MV = 1e-6
print(f"film thickness d = {thickness*1e7:.0f} nm")
print(f"surroundings temperature T0 = {T0:.0f} K")
print(f"activation energy Ea = {activation:.2f} eV")
print(f"conductivity sigma0 at T0 = {sigma0:.1e} S/cm")
print(f"field at which sigma0 is specified = {E_ref*MV:.2f} MV/cm")
print(f"heat removal h = {h:.3f} W/(cm^2 K)")
print(f"thermal energy k*T0 = {kB*T0:.5f} eV")
print(f"exponential coefficient a = {a:.5f} 1/K")
print(f"critical rise 1/a = {theta_c:.2f} K")
print(f"critical rise, numerical fold = {theta_num:.2f} K")
print(f"runaway field, formula = {E_c*MV:.4f} MV/cm")
print(f"runaway field, numerical fold = {E_num*MV:.4f} MV/cm")
print(f"runaway voltage = {V_c:.3f} V")
print(f"current density at E_c, unheated = {J_cold:.4f} A/cm^2")
print(f"current density at E_c, at fold = {J_c:.4f} A/cm^2")
print(f"power per area at fold = {power_c:.4f} W/cm^2")
for r, (low, high) in zip(ratios, states):
    print(f"E/E_c = {r:.2f}: stable rise {low:.2f} K, unstable {high:.2f} K")
print(f"silicon thickness = {t_si*1e4:.0f} um")
print(f"silicon heat capacity = {heat_si:.2f} J/(cm^3 K)")
print(f"thermal time C/h = {tau:.2f} s")
print(f"time to {theta_stop:.0f} K rise at 1.2 E_c, exponential = {time_exp:.1f} s")
print(f"time to {theta_stop:.0f} K rise at 1.2 E_c, Arrhenius = {time_arr:.1f} s")
print(f"Arrhenius: critical rise = {theta_arr:.2f} K")
print(f"Arrhenius: runaway field = {E_arr*MV:.4f} MV/cm")
print(f"Arrhenius: field change = {100*(E_arr/E_c-1):.1f} %")
print(f"optical permittivity for Poole-Frenkel = {eps_optical:.1f}")
print(f"Poole-Frenkel lowering at E_c = {pf_lowering(E_c):.3f} eV")
print(f"PF, sigma0 at working field: E_c = {E_pf*MV:.4f} MV/cm")
print(f"PF, sigma0 at working field: rise = {theta_pf:.2f} K")
print(f"PF, sigma0 at working field: change = {100*(E_pf/E_c-1):.1f} %")
print(f"PF, sigma0 at zero field: E_c = {E_pf0*MV:.4f} MV/cm")
print(f"PF, sigma0 at zero field: rise = {theta_pf0:.2f} K")
print(f"series resistance times area = {series_res:.1f} ohm cm^2")
print(f"film resistance times area at fold = {film_res(theta_c):.1f} ohm cm^2")
print(f"with series resistance: critical rise = {theta_ser:.2f} K")
print(f"with series resistance: source voltage = {V_ser:.3f} V")
print(f"film thermal conductivity = {kappa_film:.3f} W/(cm K)")
print(f"silicon thermal conductivity = {kappa_si:.2f} W/(cm K)")
print(f"temperature drop inside film = {drop_film:.1e} K")
print(f"temperature drop across silicon = {drop_si:.4f} K")
print(f"lateral heat-spreading length = {spread:.2f} cm")
print(f"rough electrical breakdown field = {E_breakdown*MV:.1f} MV/cm")
print(f"breakdown field / runaway field = {E_breakdown/E_c:.2f}")
print(f"effective barrier for purely thermionic J at fold = {barrier:.2f} eV")
print(f"Fowler-Nordheim exponent at that barrier = {fn_exponent:.0f}")
print("tests ok")
```

Running it gives:

```
film thickness d = 100 nm
surroundings temperature T0 = 400 K
activation energy Ea = 0.50 eV
conductivity sigma0 at T0 = 1.0e-07 S/cm
field at which sigma0 is specified = 0.30 MV/cm
heat removal h = 0.010 W/(cm^2 K)
thermal energy k*T0 = 0.03447 eV
exponential coefficient a = 0.03626 1/K
critical rise 1/a = 27.58 K
critical rise, numerical fold = 27.58 K
runaway field, formula = 0.3185 MV/cm
runaway field, numerical fold = 0.3185 MV/cm
runaway voltage = 3.185 V
current density at E_c, unheated = 0.0319 A/cm^2
current density at E_c, at fold = 0.0866 A/cm^2
power per area at fold = 0.2758 W/cm^2
E/E_c = 0.50: stable rise 2.81 K, unstable 101.83 K
E/E_c = 0.80: stable rise 9.00 K, unstable 62.40 K
E/E_c = 0.95: stable rise 16.90 K, unstable 42.02 K
silicon thickness = 500 um
silicon heat capacity = 1.70 J/(cm^3 K)
thermal time C/h = 8.50 s
time to 200 K rise at 1.2 E_c, exponential = 34.8 s
time to 200 K rise at 1.2 E_c, Arrhenius = 45.7 s
Arrhenius: critical rise = 32.19 K
Arrhenius: runaway field = 0.3306 MV/cm
Arrhenius: field change = 3.8 %
optical permittivity for Poole-Frenkel = 6.0
Poole-Frenkel lowering at E_c = 0.175 eV
PF, sigma0 at working field: E_c = 0.3085 MV/cm
PF, sigma0 at working field: rise = 27.71 K
PF, sigma0 at working field: change = -3.2 %
PF, sigma0 at zero field: E_c = 0.0910 MV/cm
PF, sigma0 at zero field: rise = 33.92 K
series resistance times area = 1.0 ohm cm^2
film resistance times area at fold = 36.8 ohm cm^2
with series resistance: critical rise = 29.21 K
with series resistance: source voltage = 3.274 V
film thermal conductivity = 0.030 W/(cm K)
silicon thermal conductivity = 1.00 W/(cm K)
temperature drop inside film = 4.6e-05 K
temperature drop across silicon = 0.0138 K
lateral heat-spreading length = 2.24 cm
rough electrical breakdown field = 1.0 MV/cm
breakdown field / runaway field = 3.14
effective barrier for purely thermionic J at fold = 0.71 eV
Fowler-Nordheim exponent at that barrier = 129
tests ok
```
